# How the Electron EDM Is Enhanced in Heavy Alkali Atoms

## Question

Suppose the electron has a small electric dipole moment (EDM) $d_e$ along its spin. How large is the EDM $d_A$ of an alkali atom in its $ns_{1/2}$ ground state, and how does $K=d_A/d_e$ grow with nuclear charge $Z$? Can a short calculation account for a value of about 120 for caesium?

## Answer

### What survives screening

Atomic units are used, with $c=1/\alpha$, electron charge $-1$ and energies measured without the rest energy. One valence electron moves in a frozen, local, central potential energy $V(r)$. It equals $-Z/r$ near a point nucleus and $-1/r$ far outside the core. The Hamiltonian is

$$H_D=c\,\boldsymbol\alpha\cdot\mathbf p+(\beta-1)c^2+V(r).$$

Since the charge is $-1$, the electric field is $\mathbf E=\nabla V$. An applied field $\varepsilon\hat{\mathbf z}$ adds $\varepsilon z$ to the energy. The EDM interaction is

$$H_d=-d_e\,\beta\,\boldsymbol\Sigma\cdot(\nabla V+\varepsilon\hat{\mathbf z}),$$

and $d_A$ is defined by the energy shift $-d_A\varepsilon$ of the state with $m=+1/2$.

Write $\beta=1+(\beta-1)$. The operator $\boldsymbol\Sigma\cdot\mathbf p$ commutes with $\beta$. It also commutes with $\boldsymbol\alpha\cdot\mathbf p=\gamma_5\boldsymbol\Sigma\cdot\mathbf p$, because $\gamma_5$ commutes with $\boldsymbol\Sigma$. Only the potential contributes to its commutator with the full Hamiltonian:

$$[\boldsymbol\Sigma\cdot\mathbf p,\,H_D+\varepsilon z]=-i\,\boldsymbol\Sigma\cdot(\nabla V+\varepsilon\hat{\mathbf z}).$$

The expectation value of a commutator with $H$ vanishes in an eigenstate of $H$. To first order in $d_e$, the part of $H_d$ without $\beta$ therefore gives no shift: the atom polarizes so as to cancel the bare moment. This was tested for a $1s$ electron at $Z=30$, where $\langle\Sigma_z\rangle=0.9838$ and the induced term is $-0.9836$.

What remains contains $\beta-1$, which is zero on upper and $-2$ on lower Dirac components. The atomic EDM is thus a relativistic effect, and $K\to0$ as $c\to\infty$.

### The mixing formula

Write the orbitals as

$$\psi_\kappa=\frac1r\begin{pmatrix}P\,\Omega_\kappa\\ iQ\,\Omega_{-\kappa}\end{pmatrix},\qquad \sigma_r\Omega_\kappa=-\Omega_{-\kappa},$$

with $\kappa=-1$ for $s_{1/2}$ and $\kappa=+1$ for $p_{1/2}$. The operator $\Sigma_rV'$ is a pseudoscalar, so it connects $s_{1/2}$ to $p_{1/2}$ but not to $p_{3/2}$. Collecting the terms linear in both $d_e$ and $\varepsilon$ gives

$$K=\langle(\beta-1)\Sigma_z\rangle+2\sum_p\frac{\langle s|z|p\rangle\langle p|(\beta-1)\Sigma_rV'|s\rangle}{E_s-E_p}.$$

For $m=1/2$, $\Omega_{-1}=(1,0)^T/\sqrt{4\pi}$ and $\Omega_{+1}=-(\cos\theta,\sin\theta\,e^{i\phi})^T/\sqrt{4\pi}$. The angular average of $\cos^2\theta$ is $1/3$, so $\langle\Omega_{-1}|\cos\theta|\Omega_{+1}\rangle=-1/3$. The lower components give the same factor, and

$$\langle s|z|p\rangle=-\tfrac13R_{sp},\qquad R_{sp}=\int r(P_sP_p+Q_sQ_p)\,dr.$$

In the EDM element, the $-2$ from $\beta-1$ meets $\langle\Omega_{-1}|\sigma_r|\Omega_{+1}\rangle=-1$:

$$\langle p|(\beta-1)\Sigma_rV'|s\rangle=2h_{sp},\qquad h_{sp}=\int Q_sQ_pV'\,dr.$$

In the direct term, the lower $s$ component has $\langle\sigma_z\rangle=\langle\cos^2\theta-\sin^2\theta\rangle=-1/3$, which $-2$ turns into $+2/3$. Hence

$$K=\frac23\int Q_s^2\,dr+\frac43\sum_p\frac{R_{sp}h_{sp}}{E_p-E_s}.$$

The sum includes occupied core orbitals and negative-energy states. For independent electrons, the term taking occupied orbital $a$ to occupied $b$ cancels the one taking $b$ to $a$, because the denominator changes sign. The exclusion principle therefore needs no separate correction. A closed shell contributes nothing in total, since its $m$ and $-m$ terms cancel.

To estimate $K$, keep the lowest valence $p_{1/2}$ state and drop the direct term, which is $1.4\times10^{-5}$ in the caesium model below.

### The orbitals near the nucleus

The factor $V'$ concentrates $h_{sp}$ at small $r$. There $V\simeq-Z/r$, with screening a modest correction, and the valence binding energy is negligible. With $E=0$, the radial equations are

$$rQ'=\kappa Q-\frac ZcP,\qquad rP'=-\kappa P+\left(2cr+\frac Zc\right)Q.$$

Let $\vartheta=r\,d/dr$. The first equation gives $P=(c/Z)(\kappa Q-\vartheta Q)$. Insert this into the second and multiply by $Z/c$:

$$\kappa\vartheta Q-\vartheta^2Q=-\kappa^2Q+\kappa\vartheta Q+(2Zr+Z^2\alpha^2)Q.$$

The terms linear in $\kappa$ cancel. Since $\kappa^2=1$ for both states,

$$\vartheta^2Q=(\gamma^2-2Zr)Q,\qquad \gamma=\sqrt{1-Z^2\alpha^2}.$$

Thus $s_{1/2}$ and $p_{1/2}$ have the same lower radial function up to a constant. With $x=\sqrt{8Zr}$ one has $\vartheta=\frac12x\,d/dx$. The equation becomes Bessel's, of order $\mu=2\gamma$, with regular solution $Q=A\,J_\mu(x)$.

Using $r=x^2/8Z$ and $dr=x\,dx/4Z$,

$$h_{sp}=A_sA_p\int J_\mu^2\frac Z{r^2}\,dr=16Z^2A_sA_p\int_0^\infty\frac{J_\mu^2}{x^3}\,dx.$$

### The Bessel integral

Set $t=\ln x$, let primes denote $d/dt$ in this section, and write $J''=qJ$ with $q=\mu^2-x^2$. Differentiating $w=J^2$ three times gives

$$w'''=4qw'+2q'w,\qquad q'=-2x^2.$$

Define $W_s=\int w\,x^{-s}\,dt=\int J_\mu^2x^{-s-1}dx$. Multiply the equation by $x^{-2}=e^{-2t}$ and integrate by parts. For $\mu>1$ the boundary terms vanish, and

$$8W_2=8\mu^2W_2-4W_0\quad\Rightarrow\quad W_2=\frac{W_0}{2(\mu^2-1)}.$$

For $W_0$, let $u=\partial J_\mu/\partial\mu$. Differentiating Bessel's equation with respect to $\mu$ gives $u''=qu+2\mu J$, hence $(Ju'-J'u)'=2\mu J^2$. The bracket vanishes at $x=0$. At large $x$,

$$J\simeq\sqrt{\frac2{\pi x}}\cos\varphi,\qquad u\simeq\frac\pi2\sqrt{\frac2{\pi x}}\sin\varphi,\qquad \varphi=x-\frac{\mu\pi}2-\frac\pi4,$$

so the bracket tends to $\frac{2}{\pi x}\,x\,\frac\pi2(\cos^2\varphi+\sin^2\varphi)=1$. Thus $W_0=1/2\mu$, and

$$\int_0^\infty\frac{J_\mu^2}{x^3}dx=\frac1{4\mu(\mu^2-1)}=\frac1{8\gamma(4\gamma^2-1)},\qquad h_{sp}=\frac{2Z^2A_sA_p}{\gamma(4\gamma^2-1)}.$$

### Normalization by the valence orbital

The constant $A$ measures how much of a valence orbital reaches the nucleus. For $r\gg1/Z$, but still inside most of the screening charge, $x$ is large and the derivative term dominates $P$:

$$P\simeq\frac{cA}{Z}\,\frac x2\sqrt{\frac2{\pi x}}\,\sin\varphi,\qquad (\text{amplitude})^2=\frac{c^2A^2x}{2\pi Z^2}.$$

Semiclassically, $P=Bk^{-1/2}\sin(\cdots)$, where $k$ is the local momentum. In this approximation the form continues through the screened region with the same $B$; the resulting $A^2$ is compared with numerical caesium orbitals below. Averaging $\sin^2$ to $1/2$, normalization requires

$$1=\frac{B^2}{2}\int\frac{dr}{k}=\frac{B^2T}{4},\qquad T=\frac{2\pi}{dE/dn},$$

where $T$ is the classical radial period. Define the effective quantum number $\nu$ by $E=-1/2\nu^2$. If the quantum defect $n-\nu$ varies slowly, $dE/dn=1/\nu^3$ and $B^2=2/\pi\nu^3$.

In the matching region $k=\sqrt{2Z/r}=4Z/x$, so the squared amplitude $B^2/k$ is $x/(2\pi Z\nu^3)$. Equating the two expressions gives

$$A^2=\frac{Z\alpha^2}{\nu^3}.$$

The short-range integral is therefore

$$|h_{sp}|=\frac{2Z^3\alpha^2}{\gamma(4\gamma^2-1)(\nu_s\nu_p)^{3/2}}.$$

The powers can be read directly. At $r\sim1/Z$ the field is of order $Z^3$, the product $Q_sQ_p$ is of order $Z\alpha^2$, and the region has width $1/Z$. Their product is $Z^3\alpha^2$.

For a hydrogen-like ion the spacing is $Z^2/\nu^3$ instead of $1/\nu^3$, which multiplies $|h_{sp}|$ by $Z^2$. A test at $Z=55$, $n=12$ gives a numerical-to-formula ratio of 0.9945. This checks the short-range part without any screening.

### The scaling law

For the valence pair, $R_{sp}$ and $h_{sp}$ have the same sign. Near the origin $P=(c/Z)(\kappa-\gamma)Q$. If both $P$ functions start positive, $Q_s$ is negative and $Q_p$ positive, so $h_{sp}<0$. The $s$ orbital has one more node than its $p$ partner, so their outer lobes, which dominate the dipole integral, have opposite signs and $R_{sp}<0$. The product is positive, and

$$K\simeq C\,Z^3\alpha^2F,$$

$$C=\frac89\,\frac{|R_{sp}|}{(\nu_s\nu_p)^{3/2}(E_p-E_s)},\qquad F=\frac3{\gamma(4\gamma^2-1)}.$$

The coefficient $C$ is not a universal constant. It contains valence quantities, and in the model below it lies between 8.6 and 9.9 for rubidium, caesium and francium, so 10 serves as a round value for the heavy alkalis.

For small $Z\alpha$, expanding $\gamma$ gives $F\simeq1+\frac{11}6(Z\alpha)^2$. With $C=10$ and $F=1$, $K$ reaches one near $Z=12$. Lighter alkalis therefore have an atomic EDM smaller than $d_e$.

At the other end, the integral converges only for $2\gamma>1$, or $Z\alpha<\sqrt3/2$, which is $Z$ below about 119. As this limit is approached, $F$ diverges and a point nucleus is no longer usable. The finite size matters well before that: for francium, the region inside the nuclear radius, about $1.4\times10^{-4}$ bohr, supplies about 14% of the Bessel integral, against about 2% for caesium. Giving the nucleus a Gaussian charge distribution of realistic size in the model below lowers the full-sum $K$ by 14% for francium and by 2.4% for caesium, so the point-nucleus values are too high by these amounts.

### Caesium in numbers

The valence quantities come from a self-consistent Dirac calculation. Its potential contains the nuclear attraction, the Hartree repulsion of the core electrons and Kohn–Sham local exchange evaluated with the core density. The slope of the whole potential enters $V'$. The exchange part is not a real electric field, but including it keeps the screening theorem valid within the model.

For caesium, $\nu_s=1.644$, $\nu_p=2.096$, $|R_{sp}|=5.062$ and $E_p-E_s=0.07132$ hartree. Thus $(\nu_s\nu_p)^{3/2}=6.40$, and

$$C=\frac{0.8889\times5.062}{6.40\times0.07132}\simeq9.9.$$

With $\gamma=0.9159$,

$$F=\frac3{0.9159\times(4\times0.9159^2-1)}\simeq1.39.$$

Since $Z^3\alpha^2=8.86$,

$$K\simeq9.9\times8.86\times1.39\simeq122.$$

The round coefficient 10 gives 89 without $F$ and 123 with it. The scaling law thus accounts for the size of the value 120 posed in the question, and the relativistic factor supplies a substantial part of it.

### How much the agreement means

The closeness of 122 to 120 overstates the accuracy. Two approximations can be removed within the same atomic model:

- Replacing the analytic $h_{sp}$ by the integral over numerical orbitals raises $K$ to about 135. The lower functions follow the common Bessel shape to within 2% for $0.01<Zr<0.3$, a window that holds 44% of the Bessel integral; about half comes from larger $r$, where the shape is not compared here. Their squared normalizations exceed $Z\alpha^2/\nu^3$ by 14% for $6s$ and 5% for $6p_{1/2}$. Together these raise $A_sA_p$ by about 9%, most of the 11% excess in $h_{sp}$.
- Including all $p_{1/2}$ states raises $K$ to about 148. The $6p_{1/2}$ state supplies 91% of this total, which supports the two-state picture.

The full model result is therefore 23% above 120, and the simple law lands closer because it omits two positive corrections.

The atomic model has its own error. It binds the $6s$ electron by 5.0 eV, against a measured value of roughly 3.9 eV. Replacing Kohn–Sham by the stronger Slater exchange gives a full sum of about 144, but binds the electron still more strongly. The small change in $K$ is therefore not an error bar. Weakening the exchange to one half or one quarter of the Kohn–Sham strength binds the electron by 4.1 or 3.7 eV, on either side of the measured value, and raises the law to 139 or 151 and the full sum to 153 or 156. The closeness of 122 to 120 thus also depends on the overbinding. Core polarization, correlation, the Breit interaction and finite nuclear size are also absent. Finite nuclear size lowers the caesium full sum from 148 to about 145; this calculation does not determine how the others would shift the result.

### Does the scaling hold along the group?

The same model gives the values below. The francium integrand is nearly singular at the origin: an inner grid cutoff of $10^{-5}/Z$, as in the numerical output, gives 962 and 1193, while a cutoff of $10^{-9}/Z$ with a finer step gives the converged 963 and 1200 shown here.

| Atom | $C$ | $F$ | $K$, law | $K$, all $p_{1/2}$ |
|---|---:|---:|---:|---:|
| Na | 6.6 | 1.01 | 0.47 | 0.42 |
| Rb | 8.6 | 1.15 | 27 | 31 |
| Cs | 9.9 | 1.39 | 122 | 148 |
| Fr | 9.8 | 2.80 | 963 | 1200 |

Sodium indeed shows no enhancement. From rubidium to francium, $K/(Z^3\alpha^2)$ grows by a factor of 2.95, so the cubic law alone fails badly. Dividing by $F$ reduces this factor to about 1.2. Most of the remainder is the change in $C$, a factor of $9.81/8.60=1.14$. The ratio of numerical to analytic $h_{sp}$ supplies another $1.129/1.058=1.07$.

For the four atoms in the table, the estimate thus lies within 20% of the full sum in this point-nucleus model. It explains both the steep growth with $Z$ and an enhancement of order one hundred in caesium. A precise value of $K$ requires a many-electron calculation. The numerical output below gives the individual energies, integrals and checks.

## Values computed for the example and the checks

```
inverse fine-structure constant: 137.035999
largest relative solver energy error: 2.0e-05
Z=55 ion, n=12: h numeric/formula = 0.9945
Z=30 ion, 1s: <Sigma_z> = 0.98383, induced = -0.98363
Cs Bessel integral: quad 0.057934, closed 0.057935
Fr Bessel integral: quad 0.116581, closed 0.116581
Alkali atoms, Kohn-Sham core exchange (atomic units):
Na: Z=11, E_s=-0.23810, E_p=-0.13254, |R|=3.702
  nu_s=1.449, nu_p=1.942, Z^3 alpha^2=0.0709, F=1.012, C=6.60
  |h| numeric=0.0086, formula=0.0101, ratio=0.846
  K: law=0.47, pair=0.40, all p1/2=0.42
Rb: Z=37, E_s=-0.19865, E_p=-0.11757, |R|=4.644
  nu_s=1.586, nu_p=2.062, Z^3 alpha^2=2.6973, F=1.150, C=8.60
  |h| numeric=0.3698, formula=0.3496, ratio=1.058
  K: law=26.69, pair=28.24, all p1/2=31.31
Cs: Z=55, E_s=-0.18509, E_p=-0.11377, |R|=5.062
  nu_s=1.644, nu_p=2.096, Z^3 alpha^2=8.8597, F=1.390, C=9.87
  |h| numeric=1.4215, formula=1.2841, ratio=1.107
  K: law=121.53, pair=134.53, all p1/2=148.01
Fr: Z=87, E_s=-0.19599, E_p=-0.11973, |R|=4.961
  nu_s=1.597, nu_p=2.044, Z^3 alpha^2=35.0662, F=2.798, C=9.81
  |h| numeric=12.4512, formula=11.0915, ratio=1.123
  K: law=962.05, pair=1079.99, all p1/2=1192.89
Cs gamma: 0.9159
Cs E_p-E_s: 0.07132 hartree
Cs 6s binding energy: 5.037 eV
Cs direct term in K: 1.42e-05
Cs pair/all p1/2: 0.909
Cs A^2 numeric/formula: s 1.145, p 1.047
Cs Bessel-profile spread: s 0.014, p 0.007
Cs round estimate 10 Z^3 alpha^2: 88.6
Cs round estimate with F: 123.2
Cs coarse-grid K, all p1/2: 147.71
Cs Slater exchange: E_s=-0.22280 hartree, C=9.06
  K: law=111.65, pair=133.24, all p1/2=144.22
Fr/Rb ratio of K/(Z^3 alpha^2): 2.930
Fr/Rb ratio of K/(Z^3 alpha^2 F): 1.205
Cs K(all p1/2)/posed value 120: 1.233
```
